# Which 1s Excitons of a Zincblende Gamma6–Gamma8 Edge Couple to Light: verification in Python

```python
# Result under test: the eight 1s excitons of a zincblende Gamma6-Gamma8 edge
# split into Gamma3 + Gamma4 + Gamma5 of Td, and only Gamma5 is dipole active,
# with squared momentum element (4/3) P^2 |phi(0)|^2 V for each polarization.
# Symbols: P = <S|p_x|X>, E_P = 2 P^2 (atomic units), phi = 1s envelope,
# pair state (s;m) = conduction electron of spin s, valence electron m removed.
# Valence order m = 3/2, 1/2, -1/2, -3/2; spin order up, down.
# In Td the polar vector is Gamma5 and the axial vector is Gamma4.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
KB = const.k / const.e
LIGHT = 1 / const.fine_structure

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
I2, I3, I4, I6, I8 = (np.eye(n) for n in (2, 3, 4, 6, 8))

# Valence quartet in the basis X up, X down, Y up, Y down, Z up, Z down
h, s, t = 1 / np.sqrt(2), 1 / np.sqrt(6), np.sqrt(2 / 3)
B = np.array([[-h, 0, s, 0],
              [0, -s, 0, h],
              [-1j * h, 0, -1j * s, 0],
              [0, -1j * s, 0, -1j * h],
              [0, t, 0, 0],
              [0, 0, t, 0]], dtype=complex)
L = np.zeros((3, 3, 3), dtype=complex)
for i, j, k in itertools.permutations(range(3)):
    L[i, j, k] = -1j * np.linalg.det(I3[[i, j, k]])
J6 = [np.kron(L[i], I2) + np.kron(I3, sigma[i] / 2) for i in range(3)]
J4 = [B.conj().T @ a @ B for a in J6]
assert np.allclose(B.conj().T @ B, I4)
assert np.allclose(sum(a @ a for a in J6) @ B, 15 / 4 * B)
assert np.allclose(J4[2], np.diag([1.5, 0.5, -0.5, -1.5]))
assert np.isclose(J4[0][0, 1], np.sqrt(3) / 2)

# Td: all signed permutations that map the tetrahedron onto itself
corners = {(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)}
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        g = np.diag(signs) @ I3[list(perm)]
        if {tuple(int(x) for x in g @ np.array(c)) for c in corners} == corners:
            group.append(g)
assert len(group) == 24

# Classes are identified by (determinant, trace)
class_names = {(1, 3): 'E', (1, 0): 'C3', (1, -1): 'C2',
               (-1, -1): 'S4', (-1, 1): 'sigma_d'}
table = {'Gamma1': dict(E=1, C3=1, C2=1, S4=1, sigma_d=1),
         'Gamma2': dict(E=1, C3=1, C2=1, S4=-1, sigma_d=-1),
         'Gamma3': dict(E=2, C3=-1, C2=2, S4=0, sigma_d=0),
         'Gamma4': dict(E=3, C3=0, C2=-1, S4=1, sigma_d=-1),
         'Gamma5': dict(E=3, C3=0, C2=-1, S4=-1, sigma_d=1)}

# Dipole amplitudes <c,s|p_i|v,m>/P: the spin is conserved
M = B.reshape(3, 8).T
projector = {name: np.zeros((8, 8), dtype=complex) for name in table}
characters = {}
for g in group:
    det = round(np.linalg.det(g))
    name_g = class_names[(det, round(np.trace(g)))]
    proper = det * g
    x, y, z, w = Rotation.from_matrix(proper).as_quat()
    U = w * I2 - 1j * (x * sigma[0] + y * sigma[1] + z * sigma[2])
    for i in range(3):
        rotated = sum(proper[j, i] * sigma[j] for j in range(3))
        assert np.allclose(U @ sigma[i] @ U.conj().T, rotated)
    V6 = np.kron(g, U)
    V4 = B.conj().T @ V6 @ B
    assert np.allclose(V6 @ B, B @ V4)
    D = np.kron(U, V4.conj())
    assert np.allclose(D @ M, M @ g)
    chi = np.trace(D).real
    assert np.isclose(characters.setdefault(name_g, chi), chi)
    for name, row in table.items():
        projector[name] += row['E'] * row[name_g] * D / 24
multiplicity = {n: round(np.trace(p).real / table[n]['E'])
                for n, p in projector.items()}
assert list(multiplicity.values()) == [0, 0, 1, 1, 1]
assert np.allclose(sum(projector.values()), I8)
for p in projector.values():
    assert np.allclose(p @ p, p)
P3, P4, P5 = (projector[n] for n in ('Gamma3', 'Gamma4', 'Gamma5'))


def pair(spin, twice_m):
    return I8[4 * spin + (3 - twice_m) // 2]


r2, r3 = np.sqrt(2), np.sqrt(3)
states3 = [(pair(0, 1) - pair(1, -1)) / r2, (pair(0, -3) - pair(1, 3)) / r2]
states4 = [(pair(0, -3) + pair(1, 3)) / r2,
           (pair(1, -3) - r3 * pair(0, -1)) / 2,
           (r3 * pair(1, 1) - pair(0, 3)) / 2]
assert all(np.allclose(P3 @ v, v) for v in states3)
assert all(np.allclose(P4 @ v, v) for v in states4)
z_state = (pair(0, 1) + pair(1, -1)) / r2
assert np.allclose(M[:, 2] / np.linalg.norm(M[:, 2]), z_state)

# Total angular momentum: the removed electron enters with minus conjugate
Jpair = [np.kron(sigma[i] / 2, I4) - np.kron(I2, J4[i].conj()) for i in range(3)]
Jsq = sum(a @ a for a in Jpair)
assert np.allclose(Jsq, 2 * P5 + 6 * (P3 + P4))

# Dipole selection rule and common strength
strength = [np.linalg.norm(p @ M) ** 2 for p in (P3, P4, P5)]
assert max(strength[:2]) < 1e-20
assert np.allclose(M.conj().T @ M, 4 / 3 * I3)
active_products = int(np.sum(np.linalg.norm(M, axis=1) > 1e-10))
bright_rank = np.linalg.matrix_rank(M)
assert active_products == 6 and bright_rank == 3

# Spin singlet projector, made in the full twelve-state p-hole space
Spair = [np.kron(sigma[i] / 2, I6) - np.kron(I2, np.kron(I3, sigma[i] / 2).conj())
         for i in range(3)]
singlet12 = np.eye(12) - sum(a @ a for a in Spair) / 2
W = np.kron(I2, B.conj())
singlet = W.conj().T @ singlet12 @ W
assert np.allclose(singlet, 2 / 3 * P5)
singlet_fraction = np.trace(singlet @ P5).real / 3

# Worked example: round model parameters
gap, kane, split_off = 1.5, 25.0, 0.35          # eV
eps, m_e = 12.5, 0.07
gam1, gam2, gam3 = 7.0, 2.0, 3.0
exchange_K = 3e-5                               # eV
temperature = 4.0                               # K
deform_b, strain = 2.0, 1e-4                    # eV, dimensionless

mu = 1 / (1 / m_e + gam1)
binding = HARTREE * mu / (2 * eps ** 2)
radius = eps / mu
E0_eV = gap - binding
E0 = E0_eV / HARTREE
phi0_sq = 1 / (np.pi * radius ** 3)

# Sum of the k-space envelope (radius as length unit) against phi(0)
k_sum = quad(lambda q: q ** 2 / (2 * np.pi ** 2) * 8 * np.sqrt(np.pi)
             / (1 + q ** 2) ** 2, 0, np.inf)[0]
k_norm = quad(lambda q: q ** 2 / (2 * np.pi ** 2) * 64 * np.pi
              / (1 + q ** 2) ** 4, 0, np.inf)[0]
assert np.isclose(k_norm, 1)
assert np.isclose(k_sum ** 2 / radius ** 3, phi0_sq)

osc = 4 / 3 * kane / E0_eV
osc_density = osc * phi0_sq


def long_range(direction):
    v = M @ direction
    factor = 4 * np.pi * phi0_sq * (kane / HARTREE / 2) / (eps * E0 ** 2)
    return HARTREE * factor * np.outer(v, v.conj())


direction = np.array([1.0, 2.0, -2.0]) / 3
shifts = np.linalg.eigvalsh(long_range(direction))
LT = shifts[-1]
assert np.max(np.abs(shifts[:-1])) < 1e-10 * LT
# Longitudinal mode as a zero of the dielectric function
root = brentq(lambda d: eps - 4 * np.pi * osc_density / (d * (2 * E0 + d)),
              1e-9, 1e-3, xtol=1e-16) * HARTREE
assert np.isclose(root, LT, rtol=1e-3)   # first order in LT/E0
transverse = I3 - np.outer(direction, direction)
assert np.linalg.matrix_rank(M @ transverse, tol=1e-10) == 2


def levels(hamiltonian, amplitude):
    energy, vec = np.linalg.eigh(hamiltonian)
    weight = np.abs(vec.conj().T @ amplitude) ** 2
    result = []
    for e, f in zip(energy, weight):
        if result and abs(e - result[-1][0]) < 1e-10:
            result[-1][1] += 1
            result[-1][2] += f
        else:
            result.append([e, 1, f])
    return result


H_short = exchange_K * singlet
ladder = levels(H_short + long_range(I3[2]), M[:, 0])
assert [a[1] for a in ladder] == [5, 2, 1]
assert np.isclose(ladder[1][0], 2 * exchange_K / 3)
assert np.allclose([a[2] for a in ladder], [0, 4 / 3, 0])
boltz = [a[1] * np.exp(-a[0] / (KB * temperature)) for a in ladder]
bright_population = sum(boltz[1:]) / sum(boltz)

# Uniaxial strain: heavy-hole pairs lowered, light-hole pairs raised
half_split = deform_b * strain
H_strain = -half_split * np.kron(I2, (J4[2] @ J4[2] - 5 / 4 * I4).conj())
strained = levels(H_short + H_strain, M[:, 0])
x_lines = [a for a in strained if a[2] > 1e-8]
free_lines = [a for a in levels(H_short, M[:, 0]) if a[2] > 1e-8]
assert len(free_lines) == 1 and len(x_lines) == 2
lower_share = x_lines[0][2] / sum(a[2] for a in x_lines)
mixing = np.linalg.norm(P4 @ H_strain @ P5)
assert mixing > 0.1 * half_split

# d-wave envelope response to the Gamma8 kinetic term, exciton atomic units
gam_bar = (2 * gam2 + 3 * gam3) / 5
pvec = np.array([0.3, -0.7, 1.1])
psq = pvec @ pvec
pJ = sum(pvec[i] * J4[i] for i in range(3))
Hd = -gam_bar * (pJ @ pJ - 5 / 4 * psq * I4)
assert np.allclose(Hd @ Hd, gam_bar ** 2 * psq ** 2 * I4)
n_grid, r_max = 16000, 40.0
dr = r_max / (n_grid + 1)
r = dr * np.arange(1, n_grid + 1)
source = 2 * (r + 1) * np.exp(-r)
band = np.zeros((3, n_grid))
band[0, 1:] = band[2, :-1] = -0.5 / dr ** 2
band[1] = 1 / dr ** 2 + 3 / r ** 2 - 1 / r + 0.5
response = solve_banded((1, 1), band, source)
d_coeff = dr * source @ response


def moment(n):
    return math.factorial(n) / 2 ** (n + 1)


powers = range(2, 10)
A = np.array([[(3 - n * (n - 1) / 2) * moment(m + n - 2)
               + (n - 1) * moment(m + n - 1) for n in powers] for m in powers])
b = np.array([2 * (moment(m + 1) + moment(m)) for m in powers])
assert np.isclose(b @ np.linalg.solve(A, b), d_coeff, rtol=2e-3)
p4_mean = quad(lambda q: q ** 6 / (2 * np.pi ** 2) * 64 * np.pi
               / (1 + q ** 2) ** 4, 0, np.inf)[0]
source_norm = quad(lambda x: 4 * (x + 1) ** 2 * np.exp(-2 * x), 0, np.inf)[0]
assert np.isclose(p4_mean, source_norm, rtol=1e-6)
coupling = mu * gam_bar
d_shift = coupling ** 2 * d_coeff * 2 * binding
d_weight = coupling ** 2 * dr * response @ response
so_weight = coupling ** 2 * p4_mean * (2 * binding / split_off) ** 2

photon_q = np.sqrt(eps) * E0 / LIGHT
interband_length = np.sqrt(kane / HARTREE / 2) / E0
retardation = (photon_q * interband_length) ** 2
wavelength = 2 * np.pi * LIGHT / E0 * BOHR
field = binding / (radius * BOHR) * 100

print('SYMMETRY')
print('Octet characters:', ', '.join(f'{n} {characters[n] + 0.0:.0f}'
      if abs(characters[n]) > 1e-9 else f'{n} 0' for n in table['Gamma1']))
print('Multiplicities:', multiplicity)
print(f'Summed dipole strength Gamma3, units P^2: {strength[0]:.1e}')
print(f'Summed dipole strength Gamma4, units P^2: {strength[1]:.1e}')
print(f'Summed dipole strength Gamma5, units P^2: {strength[2]:.6f}')
print(f'Strength per polarization, units P^2: {strength[2] / 3:.6f}')
print(f'Product states with nonzero dipole: {active_products}')
print(f'Dimension of bright subspace: {bright_rank}')
print(f'Spin-singlet fraction of Gamma5: {singlet_fraction:.6f}')
print('MODEL INPUTS')
print(f'Gap {gap} eV; Kane energy {kane} eV; split-off energy {split_off} eV')
print(f'Dielectric constant {eps}; electron mass {m_e} m0')
print(f'Luttinger parameters {gam1}, {gam2}, {gam3}')
print(f'Singlet exchange K {exchange_K:.1e} eV; temperature {temperature} K')
print(f'Strain potential {deform_b} eV; strain difference {strain:.1e}')
print('EXCITON')
print(f'Reduced mass: {mu:.5f} m0')
print(f'Binding energy: {binding:.6f} eV')
print(f'Bohr radius: {radius * BOHR:.2f} angstrom')
print(f'Exciton energy before exchange: {E0_eV:.6f} eV')
print(f'Vacuum wavelength: {wavelength:.1f} angstrom')
print(f'Envelope density at contact: {phi0_sq / BOHR ** 3:.4e} angstrom^-3')
print(f'Factor (4/3) E_P/E0: {osc:.4f}')
print(f'Oscillator density: {osc_density / BOHR ** 3:.4e} angstrom^-3')
print(f'Longitudinal shift: {LT:.4e} eV = {1000 * LT:.4f} meV')
print(f'Shift from dielectric zero: {root:.4e} eV')
for label, a in zip(('Dark', 'Transverse', 'Longitudinal'), ladder):
    print(f'{label}: {a[1]} states at {abs(a[0]):.4e} eV' if abs(a[0]) > 1e-12
          else f'{label}: {a[1]} states at 0 eV')
print(f'Thermal population of Gamma5, exchange splitting only: {bright_population:.4f}')
print('NEGLECTED EFFECTS')
print(f'Mean Luttinger parameter: {gam_bar:.3f}; times mu: {coupling:.4f}')
print(f'd-wave lowering of energy: {d_shift:.3e} eV')
print(f'd-wave lowering / binding: {d_shift / binding:.4f}')
print(f'd-wave weight relative to s: {d_weight:.4f}')
print(f'Split-off weight, closure estimate: {so_weight:.2e}')
print(f'Photon wavevector inside: {photon_q / BOHR:.4e} angstrom^-1')
print(f'Interband length: {interband_length * BOHR:.3f} angstrom')
print(f'Square of (photon wavevector times interband length): {retardation:.2e}')
print(f'Thermal energy: {KB * temperature:.3e} eV')
print(f'Binding energy / kB: {binding / KB:.2f} K')
print(f'Field scale, binding energy over Bohr radius: {field:.5f} MV/cm')
print(f'Strain heavy-light splitting: {2 * half_split:.2e} eV')
print(f'x-polarized lines without, with strain: {len(free_lines)}, {len(x_lines)}')
print(f'x strength in lower strained line: {lower_share:.4f}')
print('ALL CHECKS PASSED')
```

Running it gives:

```
SYMMETRY
Octet characters: E 8, C3 -1, C2 0, S4 0, sigma_d 0
Multiplicities: {'Gamma1': 0, 'Gamma2': 0, 'Gamma3': 1, 'Gamma4': 1, 'Gamma5': 1}
Summed dipole strength Gamma3, units P^2: 1.2e-33
Summed dipole strength Gamma4, units P^2: 9.7e-32
Summed dipole strength Gamma5, units P^2: 4.000000
Strength per polarization, units P^2: 1.333333
Product states with nonzero dipole: 6
Dimension of bright subspace: 3
Spin-singlet fraction of Gamma5: 0.666667
MODEL INPUTS
Gap 1.5 eV; Kane energy 25.0 eV; split-off energy 0.35 eV
Dielectric constant 12.5; electron mass 0.07 m0
Luttinger parameters 7.0, 2.0, 3.0
Singlet exchange K 3.0e-05 eV; temperature 4.0 K
Strain potential 2.0 eV; strain difference 1.0e-04
EXCITON
Reduced mass: 0.04698 m0
Binding energy: 0.004091 eV
Bohr radius: 140.80 angstrom
Exciton energy before exchange: 1.495909 eV
Vacuum wavelength: 8288.2 angstrom
Envelope density at contact: 1.1404e-07 angstrom^-3
Factor (4/3) E_P/E0: 22.2830
Oscillator density: 2.5411e-06 angstrom^-3
Longitudinal shift: 9.3690e-05 eV = 0.0937 meV
Shift from dielectric zero: 9.3687e-05 eV
Dark: 5 states at 0 eV
Transverse: 2 states at 2.0000e-05 eV
Longitudinal: 1 states at 1.1369e-04 eV
Thermal population of Gamma5, exchange splitting only: 0.3427
NEGLECTED EFFECTS
Mean Luttinger parameter: 2.600; times mu: 0.1221
d-wave lowering of energy: 2.194e-04 eV
d-wave lowering / binding: 0.0536
d-wave weight relative to s: 0.0252
Split-off weight, closure estimate: 4.08e-05
Photon wavevector inside: 2.6802e-03 angstrom^-1
Interband length: 6.524 angstrom
Square of (photon wavevector times interband length): 3.06e-04
Thermal energy: 3.447e-04 eV
Binding energy / kB: 47.47 K
Field scale, binding energy over Bohr radius: 0.00291 MV/cm
Strain heavy-light splitting: 4.00e-04 eV
x-polarized lines without, with strain: 1, 2
x strength in lower strained line: 0.7305
ALL CHECKS PASSED
```
